\section*{Why Periodic Superlattice Calculations Have Zero Average but Nonzero Layer Fields}

\section{The question}

An insulating superlattice repeats along $z$ with period $L$. An ordinary density-functional calculation treats one period with periodic boundary conditions. Its electric field, averaged over the period, is zero even when the crystal is polar. Yet the potential inside a single layer, smoothed over the atomic oscillations, can have a slope of order 1~MV/cm. Why does the calculation forbid the first field and allow the second, and what sets the size of the second?

``Ordinary'' means here that no linear potential, finite-field term or dipole correction has been added, and that the exchange-correlation potential of a periodic density is itself periodic, as in local and semilocal approximations. The layers are uniform in the plane, and there is no free charge.

\section{What periodicity fixes}

Let $\phi(z)$ be the electrostatic potential averaged over the plane, $E=-d\phi/dz$ the field, and $\rho$ the total charge density of nuclei and electrons. Poisson's equation is
\begin{equation}
\frac{d^2\phi}{dz^2}=-\frac{\rho(z)}{\epsilon_0}.
\end{equation}
If the cell is neutral and $\rho$ has period $L$, the general solution is
\begin{equation}
\phi(z)=\phi_{\rm per}(z)-E_0z+\text{constant},
\label{general}
\end{equation}
where $\phi_{\rm per}$ has period $L$. The linear term has zero second derivative, so the charge density says nothing about $E_0$. In Fourier form, with $G=2\pi m/L$, Gauss's law reads
\begin{equation}
iG\,\epsilon_0E(G)=\rho(G).
\label{gauss}
\end{equation}
This determines every component with $G\neq0$. At $G=0$ it reads $0=0$, and the average field is left open.

The electrons close this gap. An electron of charge $-e$ has potential energy $-e\phi$, which contains $+eE_0z$. Moving by one period changes this energy by $eE_0L$, so the Hamiltonian has the period of the supercell only if $E_0=0$. Bloch states of the supercell, which the calculation uses, presuppose that periodicity. Hence $\phi(L)=\phi(0)$ and
\begin{equation}
\frac1L\int_0^L E\,dz=-\frac{\phi(L)-\phi(0)}{L}=0.
\label{zero}
\end{equation}

This is a boundary condition, chosen along with the form of the wavefunctions. It is not a consequence of Poisson's equation, and finite-field methods replace it by another choice. It also restricts just one number, the total potential change over a period. The potential may fall in one layer and rise by the same amount in the next.

\section{What a field within a layer means}

The microscopic field oscillates strongly between atomic planes. To remove the oscillation, average over the length $c$ of a bulk cell of the layer:
\begin{equation}
\bar E(z)=-\frac{\phi(z+c/2)-\phi(z-c/2)}{c}.
\end{equation}
Well inside a layer the charge density repeats with period $c$ and each cell is neutral. Then
\begin{equation}
\frac{d}{dz}\left[\phi(z+c)-\phi(z)\right]
=-\frac1{\epsilon_0}\int_z^{z+c}\rho\,dz'=0 .
\end{equation}
The potential change per cell is therefore the same at every $z$ in this region, and $\bar E$ is uniform there. This is the macroscopic field of the layer, $E_i$.

Let layer $i$ have thickness $l_i$, with $\sum_i l_i=L$. Extrapolate the straight parts of the smoothed potential to the nominal interfaces, and let $\Delta_k$ be the step left at interface $k$. Equation~(\ref{zero}) becomes
\begin{equation}
-\sum_i l_iE_i+\sum_k\Delta_k=0 .
\end{equation}
If a mirror operation exchanges the two interfaces of a nonpolar superlattice, their steps cancel. Polarization can leave a net step, equivalent to a small shift of the effective interface position. When all layers are thickened in proportion, the layer drops grow with thickness while this step stays bounded. To leading order in thick layers,
\begin{equation}
\sum_i l_iE_i=0 .
\label{sum}
\end{equation}

\section{What creates the layer fields}

Let $P_i$ be the polarization of layer $i$ along $z$, including its response to the field. A crystal's polarization is defined up to a quantum, so all layers must be described on one common branch. Without free charge or compositional charge at the interfaces, the displacement field is the same everywhere:
\begin{equation}
D=\epsilon_0E_i+P_i .
\label{D}
\end{equation}
Solve for $E_i$, multiply by $l_i$, sum, and use equation~(\ref{sum}):
\begin{equation}
0=\sum_i l_i\frac{D-P_i}{\epsilon_0}
=\frac{LD-\sum_i l_iP_i}{\epsilon_0}.
\end{equation}
It follows that
\begin{equation}
D=\bar P\equiv\frac1L\sum_i l_iP_i,\qquad
E_i=\frac{\bar P-P_i}{\epsilon_0}.
\label{main}
\end{equation}

The Fourier picture gives the same result. The bound charge is $\rho=-dP/dz$, or $\rho(G)=-iG\,P(G)$. Equation~(\ref{gauss}) then gives $E(G)=-P(G)/\epsilon_0$ for $G\neq0$. Setting $E(0)=0$ removes the average of $P$ from the field and keeps its variation. The layer fields are made of Fourier components that periodic boundary conditions allow.

A uniform polar crystal has $P_i=\bar P$ and hence no macroscopic field, however large its polarization. For two layers A and B, $\bar P-P_A=l_B(P_B-P_A)/L$, so
\begin{equation}
E_A=-\frac{l_B}{L}\frac{P_A-P_B}{\epsilon_0},\qquad
E_B=\frac{l_A}{L}\frac{P_A-P_B}{\epsilon_0}.
\label{two}
\end{equation}
The thinner layer carries the larger field. The sources are the bound charges $\pm(P_A-P_B)$ at the interfaces.

\section{Other electrical boundary conditions}

If a method imposes an average field $E_0$, equation~(\ref{sum}) becomes $\sum_i l_iE_i=LE_0$. The same algebra gives
\begin{equation}
D=\epsilon_0E_0+\bar P,\qquad
E_i=E_0+\frac{\bar P-P_i}{\epsilon_0}.
\end{equation}
The ordinary calculation is the case $E_0=0$. An isolated finite stack in vacuum, with no applied field and no charge on its outer faces beyond the bound charge, has $D=0$. Then $E_0=-\bar P/\epsilon_0$ and $E_i=-P_i/\epsilon_0$.

Now put electrodes on the two faces of that stack, with charge densities $+\sigma$ on the left and $-\sigma$ on the right, holding every $P_i$ fixed. They add a uniform field $\sigma/\epsilon_0$. Connecting them by a wire makes the total voltage zero, which requires $\sigma=\bar P$. Every layer field then returns to equation~(\ref{main}). This is why the periodic condition is called short circuit, although the calculation contains no electrode.

A slab calculation with vacuum between the images is another two-layer case. Vacuum is a layer with $P=0$, so its field is $\bar P/\epsilon_0$. A slab of thickness $l$ and polarization $P$ has $\bar P=lP/L$, and its periodic images maintain a vacuum field $lP/(\epsilon_0L)$. A dipole correction changes the boundary condition to remove it.

\section{How the layers respond}

Equation~(\ref{main}) contains polarizations that themselves depend on the fields. Suppose that A has polarization $P_0$ at zero field, B has none, and both respond linearly with relative permittivities $\epsilon_A$ and $\epsilon_B$:
\begin{equation}
P_A=P_0+\epsilon_0(\epsilon_A-1)E_A,\qquad
P_B=\epsilon_0(\epsilon_B-1)E_B .
\end{equation}
Equality of $D$ gives
\begin{equation}
P_0+\epsilon_0\epsilon_AE_A=\epsilon_0\epsilon_BE_B .
\end{equation}
Equation~(\ref{sum}) gives $E_B=-(l_A/l_B)E_A$. Substitution and collection of the terms in $E_A$ yield
\begin{equation}
E_A=-\frac{P_0}{\epsilon_0\left(\epsilon_A+\epsilon_Bl_A/l_B\right)}.
\label{linear}
\end{equation}
The field in A opposes its polarization, while the field in B points along it and polarizes B. As $l_B/l_A\to0$, $E_A$ vanishes and A approaches its short-circuited bulk state. As $l_B/l_A\to\infty$, $E_A\to-P_0/(\epsilon_0\epsilon_A)$ and $D\to0$: a thin polar layer in a thick dielectric is nearly in open circuit, although the superlattice as a whole is shorted.

For nonlinear layers, let $U_i(P)$ be the energy density at fixed polarization, without the macroscopic field energy, so that $E_i=dU_i/dP_i$ in equilibrium. The energy per area of one period is
\begin{equation}
F=\sum_i l_iU_i(P_i)+\frac1{2\epsilon_0}\sum_i l_i(P_i-\bar P)^2 .
\label{energy}
\end{equation}
Differentiating the last sum with respect to $P_j$ also produces a term from $\bar P$, but that term contains $\sum_i l_i(P_i-\bar P)=0$. The stationary condition is therefore
\begin{equation}
l_j\frac{dU_j}{dP_j}+\frac{l_j(P_j-\bar P)}{\epsilon_0}=0,
\end{equation}
which is $dU_j/dP_j=E_j$ with the field of equation~(\ref{main}). The electrostatic term penalizes differences between layers, not polarization itself.

\section{A microscopic test}

These relations were tested on a one-dimensional Kohn--Sham model with Hartree and local exchange potentials, without correlation. Each neutral cell, 0.397~nm long, has two attractive wells, two ionic charges and two electrons. The ions are fixed. In A the two wells differ slightly in depth, which makes the cell polar; in B they are equal. Six cells of A alternate with ten of B. This is a test of the electrostatics and not a model of a particular compound.

Separate bulk calculations give $P_0=1.656~\mu$C/cm$^2$ for A, with a macroscopic field that is zero to the printed precision. The response to a weak potential with a wavelength of 16 cells gives $\epsilon_A=1.806$ and $\epsilon_B=1.735$. Since $1~\mu$C/cm$^2$ divided by $\epsilon_0$ is 11.294~MV/cm, equation~(\ref{linear}) predicts
\begin{equation}
E_A=-\frac{1.656\times11.294}{1.806+1.735\times6/10}
=-6.57~\text{MV/cm}.
\end{equation}
The field, which is minus the slope of the smoothed self-consistent potential, is $-6.555$~MV/cm in A and $+3.932$~MV/cm in B. Multiplied by the thicknesses, these give $-1.5609$ and $+1.5605$~V, which cancel to within 1~mV for the grid and cell averages used. The bulk inputs come from a 16-cell supercell and are not converged in their last digit. The prediction agrees with the field in the superlattice to about 0.2\%.

The polarizations inside the superlattice can also be found from the centres of the Wannier functions, without using the potential slopes. They are 1.186~$\mu$C/cm$^2$ in A and 0.257~$\mu$C/cm$^2$ in B. Continuity of $D$ then requires $E_A-E_B=-10.50$~MV/cm; the potential gives $-10.49$~MV/cm. The superlattice has a Kohn--Sham gap of 3.66~eV and remains insulating.

\section{A ferroelectric and a paraelectric layer}

Consider a ferroelectric layer F of 4.0~nm and a paraelectric layer S of 2.0~nm, both in a single-domain state. Their fields are modelled by
\begin{align}
E_F&=\frac{P_F}{2\epsilon_0\chi_F}
\left(\frac{P_F^2}{P_s^2}-1\right),\\
E_S&=\frac{P_S}{\epsilon_0\chi_S}+\beta P_S^3 .
\end{align}
Here $P_s=25~\mu$C/cm$^2$ is the polarization of F at zero field. The slope $dE_F/dP_F$ at $P_s$ is $1/(\epsilon_0\chi_F)$, so $\chi_F=100$ is the susceptibility there. For S, $\chi_S=300$ and $\beta=6.0\times10^9$~V\,m$^5$/C$^3$.

Because both susceptibilities are large, the two polarizations must be nearly equal. Set both to $P$ as a first estimate and write $x=P^2/P_s^2$. Dividing $l_FE_F+l_SE_S=0$ by $P$ and multiplying by $\epsilon_0$ gives
\begin{equation}
\frac{l_F}{2\chi_F}(x-1)+\frac{l_S}{\chi_S}
+l_S\epsilon_0\beta P_s^2x=0 .
\end{equation}
With lengths in nm, the three coefficients are 0.0200, 0.00667 and 0.00664. Thus
\begin{equation}
x=\frac{0.0200-0.00667}{0.0200+0.00664}=0.50,
\end{equation}
and $P\approx17.7~\mu$C/cm$^2$. The full solution, which allows different polarizations, is $P_F=17.768$ and $P_S=17.636~\mu$C/cm$^2$. The extra digits are kept because the fields come from the difference, 0.1319~$\mu$C/cm$^2$. Equation~(\ref{two}) gives
\begin{align}
E_F&=-\frac{2.0}{6.0}\times0.1319\times11.294
=-0.50~\text{MV/cm},\\
E_S&=\frac{4.0}{6.0}\times0.1319\times11.294
=0.99~\text{MV/cm}.
\end{align}
The potential changes across the layers are equal and opposite, 0.199~V in size. A polarization mismatch of only 0.7\% of the mean sustains these fields.

For comparison, an isolated stack with the same polarizations held fixed would have a mean field of $-200$~MV/cm. Shorting it takes an electrode charge of 17.7~$\mu$C/cm$^2$, equal to $\bar P$. The enormous field measures what the choice $E_0=0$ removes; it is not a prediction for an isolated sample, whose polarization would change.

\section{Real layers and limits of the result}

The parameters are illustrative. The energy well of F is about as deep as Landau estimates give for BaTiO$_3$ compressed in the plane by 0.5 to 1\%, though its $P_s$ is somewhat smaller. The parameters of S resemble unstrained SrTiO$_3$. Both comparisons are for room temperature. A similar well depth does not fix the fields: Landau estimates for BaTiO$_3$ paired with the same S give $E_S$ of about 0.1 to 0.5~MV/cm at 0.5\% compression and 1.0 to 1.4~MV/cm at 1\%, depending on the coefficients used. The pair does not represent one coherent superlattice, in which the layers share an in-plane lattice constant. SrTiO$_3$ matched to such BaTiO$_3$ would be stretched by about 1.5 to 2\%, which roughly halves its susceptibility along $z$ and, toward the larger stretch, removes the single-domain polarization along $z$ in a Landau estimate. Such tension also favours an in-plane polarization in SrTiO$_3$, which the model omits. Stress-free BaTiO$_3$ has a similar $P_s$ but a much shallower energy well, and a Landau estimate then gives no polar single-domain state for these thicknesses. The model parameters are not the output of a density-functional calculation, which normally describes static lattices without thermal motion. The susceptibility of SrTiO$_3$ depends strongly on temperature. Doubling $\chi_S$ to 600, with all else fixed, lowers $E_S$ from 0.99 to 0.83~MV/cm. Interface position matters too: moving 0.2~nm of thickness from F to S lowers $E_S$ to 0.90~MV/cm. Real samples can also contain mobile charge, which breaks the assumption behind equation~(\ref{D}). If it fully compensated the interfaces, F could have $P_s$, S could have zero polarization, and both fields would vanish.

Charge transfer can occur even in a perfect crystal. At a fixed thickness ratio the model fields do not depend on $L$, so the potential drop grows in proportion to $L$. For a rough semilocal gap of 2.0~eV, and ignoring band offsets, the drop reaches the gap at
\begin{equation}
L=6.0~\text{nm}\times\frac{2.0}{0.1986}\approx60~\text{nm}.
\end{equation}
In this rigid-band estimate, which also ignores quantum confinement, the valence edge at one interface then meets the conduction edge at the other. Beyond that point electrons can transfer, and the model without free charge no longer applies. Band offsets can bring the crossing to a shorter period; a larger gap delays it.

Domains are a further limit. The single-domain state lies 23~mJ/m$^2$ above a reference with F in its zero-field polar state and S unpolarized. With a rough wall energy of 10~mJ/m$^2$ and domains 4.0~nm wide, walls through F cost $10\times4.0/4.0=10$~mJ/m$^2$ of superlattice area. This omits the stray-field energy, so it shows that domains may compete, not that they win. A supercell one unit cell wide in the plane excludes them. In a pattern with equivalent up and down domains, the plane-averaged polarization and field vanish in each layer, while local fields remain.

The remaining values are in the numerical output below.

\section*{Computed results}
\begin{verbatim}
MICROSCOPIC KOHN-SHAM MODEL
cells in A, B: 6, 10
cell length: 0.397 nm
Kohn-Sham gap of superlattice: 3.664 eV
bulk A polarization at zero field: 1.6560 uC/cm2
bulk A macroscopic field: 0.00000 MV/cm
relative permittivity A: 1.806
relative permittivity B: 1.735
polarization in layer A: 1.1864 uC/cm2
polarization in layer B: 0.2567 uC/cm2
field in layer A: -6.555 MV/cm
field in layer B: 3.932 MV/cm
field in A predicted from bulk data: -6.570 MV/cm
field difference A-B from potential: -10.487 MV/cm
field difference A-B from Wannier centres: -10.500 MV/cm
field times thickness, A: -1.5609 V
field times thickness, B: 1.5605 V
FERROELECTRIC/PARAELECTRIC EXAMPLE
ferroelectric thickness: 4.0 nm
paraelectric thickness: 2.0 nm
ferroelectric zero-field polarization: 25.0 uC/cm2
ferroelectric susceptibility at that polarization: 100
paraelectric low-field susceptibility: 300
paraelectric hardening coefficient: 6.0e+09 V m5/C3
ferroelectric polarization: 17.768 uC/cm2
paraelectric polarization: 17.636 uC/cm2
polarization difference: 0.1319 uC/cm2
mean polarization = D: 17.724 uC/cm2
ferroelectric field: -0.497 MV/cm
paraelectric field: 0.993 MV/cm
field times thickness, ferroelectric: -0.1986 V
field times thickness, paraelectric: 0.1986 V
mean field of isolated stack, same P: -200.2 MV/cm
electrode charge that shorts the stack: 17.724 uC/cm2
SIZE OF NEGLECTED EFFECTS
assumed shift of layer thickness: 0.2 nm
paraelectric field after this shift: 0.901 MV/cm
alternative paraelectric susceptibility: 600
paraelectric field with it: 0.831 MV/cm
assumed rough semilocal gap: 2.0 eV
period at which drop reaches gap: 60.4 nm
single-domain energy above bulk polar state: 23.4 mJ/m2
assumed rough domain-wall energy: 10.0 mJ/m2
assumed domain width: 4.0 nm
wall cost per superlattice area: 10.0 mJ/m2
\end{verbatim}
